# How wire resistance limits the size of a crossbar memory

## Question

A resistive memory array has N parallel word lines crossed by N parallel bit lines, with a memory cell and its selector at every crossing. Writing a cell takes 50 µA, which enters along one word line and leaves along one bit line. Each line has a resistance of 3 ohm per cell. If the two selected lines together may take no more than 0.2 V from the cell, how large can N be? How does the limit change with the wire, the current and the leakage of the other cells?

## Answer

### The path of the current

Let each line be driven from one end. The word-line driver supplies the write voltage $V_w$, and the bit-line driver holds its end at zero. Let $r$ be the resistance of one line segment, which spans one cell pitch. One segment also lies between each driver and the first cell.

Consider a cell that is $n$ segments from the word-line driver and $m$ segments from the bit-line driver. Suppose first that the write current $I$ is the sole current in the two lines. The word line at the cell has fallen below its driver, and the bit line has risen above its own:

$$
V_{\rm word}=V_w-nrI,\qquad V_{\rm bit}=mrI .
$$

The cell and its selector receive the difference,

$$
V_{\rm word}-V_{\rm bit}=V_w-(m+n)rI .
$$

Both wire drops reduce the voltage at the cell, so they add. The loss is $(m+n)rI$. It is largest at the corner farthest from both drivers, where $m=n=N$:

$$
\Delta V=2NrI .
$$

The factor 2 counts the two lines. Solving for $N$ gives the wire-only limit

$$
N_0=\frac{\Delta V}{2rI}.
$$

With the given values,

$$
N_0=\frac{0.2\ {\rm V}}{2\times 3\ \Omega\times 50\times10^{-6}\ {\rm A}}
=\frac{0.2}{3\times10^{-4}}=666.7 .
$$

The limit is about 670 lines to two figures. The largest whole array within the budget has 666 lines, or 443,556 cells. It loses 0.1998 V at the far corner, while 667 lines lose 0.2001 V and 670 lines lose 0.2010 V. A budget stated as 0.2 V does not justify caring about that last millivolt.

Two conventions matter here. The 0.2 V is shared by both lines; allowing 0.2 V on each would double the limit. The current is also held at 50 µA for every cell, because that is what the write requires. If the current fell at the far corner, the wires would take less voltage, but the cell would be written less strongly.

### What the loss means across the array

The cell nearest both drivers has $m=n=1$ and loses $2rI=0.3$ mV. The far cell loses almost 0.2 V. A driver voltage high enough for the far cell therefore gives the near cell nearly 0.2 V more than it needs. The budget is a limit on this spread as well as on the loss itself.

The average over all cells follows from the mean position on each line, $(N+1)/2$:

$$
\overline{(m+n)rI}=2\,\frac{N+1}{2}\,rI=(N+1)rI\approx0.1\ {\rm V}.
$$

The average loss is half the worst one. A driver that adjusts its voltage to the address could remove much of the spread, but the power lost in the wires would remain. For the far cell this power is $I\Delta V=10$ µW, compared with $IV_w=150$ µW supplied at $V_w=3$ V.

### Scaling with current and wire size

At fixed $\Delta V$, the limit varies as $1/(rI)$. Doubling the write current halves $N$ and divides the number of cells by four, since that number is $N^2$.

The value of $r$ comes from the wire. For resistivity $\rho$, cell pitch $p$, line width $w$ and line height $h$,

$$
r=\frac{\rho p}{wh}.
$$

Take copper lines 20 nm wide and 40 nm high at a pitch of 40 nm. Their effective resistivity is roughly 6 µohm cm, or $6\times10^{-8}$ ohm m. This is well above the bulk value because electrons also scatter at surfaces and grain boundaries. Then

$$
r=\frac{(6\times10^{-8})(40\times10^{-9})}
{(20\times10^{-9})(40\times10^{-9})}\ \Omega=3\ \Omega .
$$

To see what shrinking does, set $p=2w$ and $h=aw$, where $a$ is the aspect ratio:

$$
r=\frac{\rho(2w)}{w(aw)}=\frac{2\rho}{aw},
\qquad
N_0=\frac{\Delta V}{2I}\,\frac{aw}{2\rho}=\frac{a\,w\,\Delta V}{4\rho I}.
$$

At fixed aspect ratio, resistivity, current and voltage budget, halving the width halves the number of lines. If the resistivity rises as the wire narrows, the limit falls faster.

The same result can be written as a length. The array edge is $L=Np$, and the current density is $J=I/(wh)$. Substitution gives

$$
\Delta V=2N\frac{\rho p}{wh}I=2\rho JL,
\qquad L=\frac{\Delta V}{2\rho J}.
$$

Here $J=6.25$ MA/cm², and the edge is $666\times40$ nm, or about 27 µm. The voltage budget thus sets how far a given current density can be carried, whatever the number of cells along the way.

### Leakage of half-selected cells

The other cells on the two selected lines also carry current. Let all unselected lines be held at $V_w/2$. A cell on the selected word line then has about $V_w/2$ across it, and so does a cell on the selected bit line. These are the half-selected cells. A cell on neither selected line has nearly zero voltage across it.

On the word line, leakage flows out to the unselected bit lines, so the driver must supply it in addition to $I$. On the bit line, leakage flows in from the unselected word lines and leaves through the grounded driver together with $I$. In both cases it increases the wire drop and reduces the voltage at the selected cell.

Suppose each half-selected cell draws the same current $I_h$. For the far-corner cell, each selected line has $N-1$ of them, at positions 1 to $N-1$. Number the segments from the driver. Segment $k$ carries the write current and the leakage of cells $k$ to $N-1$, which are $N-k$ in number:

$$
I_k=I+(N-k)I_h .
$$

The drop along one line is

$$
r\sum_{k=1}^{N}I_k
=rNI+rI_h\sum_{k=1}^{N}(N-k)
=rNI+rI_h\frac{N(N-1)}{2}.
$$

The last sum is $0+1+\cdots+(N-1)$. Two lines give

$$
\Delta V=2rNI+rN(N-1)I_h .
$$

The write term grows as $N$, but the leakage term grows as $N^2$: a longer line has more leaking cells, and their current also travels farther. The ratio of the two terms is

$$
\frac{rN(N-1)I_h}{2rNI}=\frac{(N-1)I_h}{2I}\approx\frac{NI_h}{2I}.
$$

The wire-only estimate therefore requires $I_h\ll2I/N$. For 666 lines, $2I/N=150$ nA. Leakage of that size would double the loss, even though each leaking cell carries just 0.3% of the write current.

To find the new limit, replace $N-1$ by $N$, which is accurate for hundreds of lines, and divide by $2rI$:

$$
N_0=N+\frac{I_h}{2I}N^2 .
$$

Define $y=N/N_0$ and $x=N_0I_h/(2I)$. Dividing by $N_0$ gives $xy^2+y-1=0$, whose positive root is

$$
\frac{N}{N_0}=\frac{\sqrt{1+4x}-1}{2x}.
$$

For small $x$, the expansion $\sqrt{1+4x}\approx1+2x-2x^2$ gives $N\approx N_0(1-x)$. For large $x$, the root tends to $1/\sqrt{x}$, so

$$
N\approx\frac{N_0}{\sqrt{x}}
=\sqrt{\frac{2IN_0}{I_h}}
=\sqrt{\frac{\Delta V}{rI_h}} .
$$

In this second regime the write current no longer sets the limit, and halving the wire resistance gains a factor of $\sqrt2$ instead of 2.

For $I_h=10$ nA, $x=666.7\times10^{-8}/10^{-4}=0.067$, and the root gives 627 lines. Leakages of 1 nA and 100 nA give 662 and 457 lines. The last case has $x=0.67$ and lies between the two regimes.

### A selector that responds to the lost voltage

A selector passes little current at half voltage and much more at full voltage. Its leakage also falls where the line has already lost some voltage. A simple model for the half-selected cells is

$$
I_{\rm leak}(V)=I_h\frac{\sinh(V/V_0)}{\sinh(V_h/V_0)},
\qquad V_h=\frac{V_w}{2}=1.5\ {\rm V},
$$

with $V_0=0.2$ V. Here $I_h$ is the leakage at 1.5 V. The model is used only at and below this voltage. Extended to 3 V with $I_h=10$ nA, it would pass just 18 µA, less than the write current. The selector of the cell being written must therefore turn on more steeply than this law; its current is simply set to 50 µA here. Since $V_h\gg V_0$, each hyperbolic sine is close to half an exponential. Where the line has lost a voltage $u$, the leakage is multiplied by about $e^{-u/V_0}$.

Near the far end $u\approx0.1$ V, so the factor is $e^{-0.5}\approx0.61$. To find the effect on the total loss, note that leakage drawn at position $k$ flows through $k$ segments and adds $rkI_{\rm leak}$ to the drop at the end. Distant cells therefore count more. With $s=k/N$ and $u\approx(0.1\ {\rm V})s$, the leakage loss is reduced by the weighted average

$$
\frac{\int_0^1 s\,e^{-s/2}\,ds}{\int_0^1 s\,ds}
=2\,\frac{1-1.5\,e^{-0.5}}{0.25}\approx0.72 .
$$

The numerator follows from integration by parts, $\int_0^1se^{-bs}ds=[1-(1+b)e^{-b}]/b^2$, with $b=0.5$.

At 666 lines and 10 nA, constant leakage raises the loss from 0.1998 to 0.2131 V, an addition of 13.3 mV. The estimate predicts $0.72\times13.3=9.6$ mV for the selector. Solving the current balance at every node gives a total of 0.2092 V, an addition of 9.4 mV. The small remainder is consistent with the estimate's neglect of the extra drop caused by leakage itself.

The corresponding limits are 663, 637 and 494 lines for 1, 10 and 100 nA. In this model, constant leakage underestimates the permitted size, because it ignores the fall in leakage along the line.

The calculation so far treats the unselected lines as perfect voltage sources. They too have resistance. This was tested in a full network of 40 × 40 cells, with $r$ and $I_h$ increased so that $Nr$ and $NI_h$ matched those of 666 lines at 10 nA. The half-selected cells were ordinary resistors in this test. The full network and two separate lines both gave a loss of 0.21216 V. An 8 × 8 network scaled in the same way, with each cell selected in turn, had its largest loss at row 8, column 8, the corner farthest from the drivers.

### Driver resistance

The transistors that connect a line to its supply also have resistance. If their drop must fit within the same 0.2 V, and each has resistance $R_d$, then without leakage

$$
\Delta V=2I(Nr+R_d).
$$

Divide by $2I$, subtract $R_d$ and divide by $r$:

$$
N=\frac{\Delta V}{2rI}-\frac{R_d}{r}=N_0-\frac{R_d}{r}.
$$

Each driver uses up the allowance of $R_d/r$ cells. For $R_d=400$ ohm this is 133 lines, and the limit falls to 533. Unlike the wire drop, the driver drop is the same for every address when leakage is neglected. A higher supply voltage can compensate for it without overdriving the near cells, so whether it belongs in the budget depends on what the budget is meant to protect.

### Driving both ends

A line can be connected to equal voltage sources at both ends. A cell at position $j$ then sees $j$ segments to one side and $N+1-j$ to the other, in parallel:

$$
R_j=r\frac{j(N+1-j)}{N+1}.
$$

The product in the numerator is largest at the middle, $j=(N+1)/2$, where

$$
R_{\max}=r\frac{N+1}{4}.
$$

For even $N$ the two middle cells have a very slightly smaller value. The worst cell has moved from the corner to the centre of the array. Its loss is $2IR_{\max}$, which for 666 lines is 0.050 V. Setting the loss to 0.2 V gives $N=4N_0-1$, or about 2670 lines.

The factor of four has a simple origin: half the current flows through half the length on each side. It holds without leakage. For constant leakage, symmetry allows each line to be cut at its middle into two single-ended lines of $N/2$ cells. The leakage drop per line is then $rI_h(N/2)^2/2=rI_hN^2/8$, and the write-current drop is $rIN/4$. Their ratio is again $NI_h/(2I)$, but $N$ is now larger. At 10 nA, $x=2667\times10^{-8}/10^{-4}=0.27$, and the root found above gives about 2200 lines. Driving both ends helps greatly, but it makes low leakage more important.

### Comparison with real arrays

The wire dimensions and resistivity are rough values for narrow copper lines, and 50 µA is a plausible write current for a filamentary oxide memory. Phase-change cells can need several times more; at 200 µA the wire-only limit would be about 170 lines. Real arrays also break the assumptions of ideal drivers and negligible leakage, particularly when warm. Take operation at 358 K instead of 300 K. With a rough bulk copper slope of 0.0066 µohm cm per kelvin, and boundary scattering unchanged, $r$ rises to 3.19 ohm and the wire-only limit falls to 626. If selector leakage is thermally activated with a rough energy of 0.30 eV, and $V_0$ is held fixed, leakage rises by a factor of 6.55, from 10 to 65.5 nA. This alone lowers the limit to 534 lines. Hot wires, hot leakage and 400 ohm drivers together leave 388 lines, or 42% fewer than the simple limit of 666. These are model results; a different selector or driver would change them.

### Other limits for the same numbers

**Current density.** The value of 6.25 MA/cm² is above the few MA/cm² roughly allowed for continuous current in copper interconnects. Short pulses with a low duty cycle ease the demand, but electromigration has to be checked separately. It could restrict the write current before voltage loss does.

**Heating of the line.** The power per unit length is $I^2r/p=0.187$ W/m. Suppose this heat flows straight down through 200 nm of oxide, in a column as wide as the line, with a rough conductivity of 1.4 W/(m K). The steady temperature rise is

$$
\Delta T=\frac{0.187\times200\times10^{-9}}
{1.4\times20\times10^{-9}}\ {\rm K}\approx1.3\ {\rm K}.
$$

Heat from the wires alone therefore hardly changes $r$. The estimate leaves out the heat produced in the memory cell and its selector. At 2.8 V and 50 µA this is 140 µW, against 10 µW in the two lines, so the wires close to the cell can become much warmer than this estimate suggests.

**Breakdown between lines.** A selected line and its unselected neighbour differ by 1.5 V across a 20 nm gap, a field of 0.75 MV/cm. That is well below the rough breakdown field of good silicon oxide, which is several MV/cm. Porous or damaged insulators have less margin.

**Settling time.** The estimate uses steady currents. A line with total resistance $R$ and capacitance $C$, held at one end and open at the other, obeys a diffusion equation. With $z$ the distance from the driver and $L$ the line length, its slowest disturbance has the shape $\sin(\pi z/2L)$. This vanishes at the driver and has zero slope, hence zero current, at the open end. Its decay rate is $(\pi/2)^2/(RC)$, so

$$
\tau=\frac{4RC}{\pi^2}.
$$

For 666 cells, $R=1998$ ohm. A rough 9.8 aF per cell gives $C=6.5$ fF and $\tau=5.3$ ps. The wires settle long before a nanosecond pulse ends, so the steady treatment is sound for such pulses. A driver must pass the charge of the whole line, so a driver resistance of 400 ohm lengthens the time by roughly $R_dC=2.6$ ps. The total is still far below a nanosecond.

For these parameters, then, about 670 lines is a ceiling set by the wires under single-ended drive. It is a good estimate of the size that the voltage budget allows when driver drops are budgeted elsewhere and half-selected leakage stays far below 150 nA per cell. The remaining values are in the numerical output.

## Computed values

```
Copper line width, height, pitch: 20, 40, 40 nm
Effective resistivity (rough): 6.0 uohm cm
Wire resistance per cell: 3.00 ohm
Write current: 50 uA
Allowed loss on both lines together: 0.20 V
Limit from formula: 666.7 lines
Largest whole array: 666 lines
Cells in that array: 443556
Resistance of one full line: 1998 ohm
Loss at 666 lines: 0.1998 V
Loss at 667 lines: 0.2001 V
Loss at 670 lines: 0.2010 V
Worst cell in 8 x 8 network: row 8, column 8
Scaled 40 x 40 network loss: 0.21216 V
Same case, two separate ladders: 0.21216 V
Write voltage, half voltage: 3.0, 1.5 V
Selector voltage scale V0: 0.20 V
Leakage 1 nA: constant 662 lines, sinh selector 663 lines
Leakage 10 nA: constant 627 lines, sinh selector 637 lines
Leakage 100 nA: constant 457 lines, sinh selector 494 lines
Loss at 666 lines, constant 10 nA: 0.2131 V
Loss at 666 lines, sinh 10 nA: 0.2092 V
Leakage that doubles the loss: 150 nA
Driver resistance per line: 400 ohm
Limit with drivers in budget: 533 lines
Both ends driven, loss at 666 lines: 0.0500 V
Both ends driven, leakage-free limit: 2666 lines
Cold and hot temperatures: 300, 358 K
Hot wire resistance per cell: 3.19 ohm
Limit with hot wires only: 626 lines
Selector activation energy (rough): 0.30 eV
Hot leakage factor: 6.55
Hot half-selected leakage: 65.5 nA
Limit with hot leakage only: 534 lines
Limit with drivers, hot wires, hot leakage: 388 lines
Current density: 6.25 MA/cm2
Oxide thickness: 200 nm
Oxide heat conductivity (rough): 1.4 W/(m K)
Joule heat per line length: 0.187 W/m
Estimated steady line heating: 1.3 K
Field between neighbouring lines: 0.75 MV/cm
Capacitance per cell (rough): 9.8 aF
Slowest line relaxation time: 5.3 ps
```
